# One adjustable length at a jellium surface

A jellium half-space has a uniform positive background of density $n_0$ at $x<0$ and none at $x>0$. The electrons spill a little way across the edge. The smallest variational model fixes the shape of the spill-out and leaves one number free, the inverse length $b$:

$$
n(x)=\begin{cases} n_0\left(1-\tfrac12 e^{bx}\right), & x<0\\[2pt] \tfrac12 n_0\,e^{-bx}, & x>0\end{cases}
$$

This is Smith's exponential profile. You will reduce its energy to three powers of $b$, minimise it in closed form, and then test which parts of the answer survive a change of shape.

**Conventions.** Formulas are in Hartree atomic units ($\hbar=m_e=e=4\pi\varepsilon_0=1$). The surface energy $\sigma$ is the energy per area of the half-space minus that of the same background filled uniformly with electrons up to the edge. The potential energy of an electron is $\varphi(x)$, and $x$ points out of the metal.

**Numbers.** The density parameter is $r_s=$ 2.07, given for a jellium model of Al. Then $n_0=3/(4\pi r_s^3)=$ 0.0269 electrons per cubic bohr.

## Step 1: the dipole barrier

**Predict.** Electrons are missing just inside the edge and present just outside. Does this raise or lower $\varphi$ on the way out?

The excess electron density is $-\tfrac12 n_0e^{bx}$ inside and $+\tfrac12 n_0e^{-bx}$ outside. The two parts cancel in total, so the surface is neutral. Poisson's equation for an electron's potential energy is $\varphi''=-4\pi(n-n_+)$, where $n_+$ is the background density. With $\varphi'=0$ deep inside, one integration gives

$$
\varphi'(x)=\frac{2\pi n_0}{b}\,e^{-b|x|}.
$$

It is positive, so $\varphi$ rises. A second integration gives the barrier

$$
\Delta=\varphi(\infty)-\varphi(-\infty)=\frac{4\pi n_0}{b^2}.
$$

The electrostatic energy per area is the field energy:

$$
\sigma_{es}=\frac1{8\pi}\int_{-\infty}^{\infty}\varphi'^2\,dx=\frac{\pi n_0^2}{2b^3}.
$$

## Step 2: the local energies

Take a local energy density with Thomas-Fermi kinetic energy, local exchange and Wigner's form of correlation:

$$
w(n)=C_Tn^{5/3}-C_Xn^{4/3}-\frac{a\,n}{r(n)+d},\qquad r(n)=\left(\frac{3}{4\pi n}\right)^{1/3},
$$

with $C_T=\tfrac3{10}(3\pi^2)^{2/3}$ and $C_X=\tfrac34(3/\pi)^{1/3}$. The correlation constants are assumed parameters of the model: $a=$ 0.44 and $d=$ 7.8.

**Predict.** How does the surface part of a local energy depend on $b$? You can answer before doing any integral.

Write $n=n_0f(t)$ with $t=bx$. The integrand depends on $t$ alone and $dx=dt/b$, so each local term is proportional to $1/b$. For a power $n^p$ the coefficient contains the shape number

$$
j_p=\int_{-\infty}^{\infty}\left[\theta(-t)-f^p\right]dt,
$$

where $\theta(-t)$ is 1 inside and 0 outside.

**Predict.** What is the sign of $j_p$ for $p>1$?

Neutrality lets you replace $\theta(-t)$ by $f$ under the integral. Since $0<f<1$, we have $f>f^p$, and $j_p$ is positive. Spreading the electrons therefore lowers the Thomas-Fermi energy.

For the exponential profile, put $u=\tfrac12e^{-|t|}$ and expand $(1-u)^p$ by the binomial theorem:

$$
j_p=-\sum_{k=1}^{\infty}\binom pk\frac{(-1)^k}{k\,2^k}-\frac{2^{-p}}{p}.
$$

This gives $j_{5/3}=$ 0.572 and $j_{4/3}=$ 0.339. The kinetic part of $\sigma$ is thus $-j_{5/3}\,C_Tn_0^{5/3}/b$.

Correlation has its own shape number,

$$
j_C=\int_{-\infty}^{\infty}\left[\theta(-t)-\frac{(r_s+d)\,f^{4/3}}{r_s+d\,f^{1/3}}\right]dt,
$$

which is 0.101 here. Collecting the three terms gives $\sigma_{loc}=-Q/b$ with

$$
Q=C_Tn_0^{5/3}j_{5/3}-C_Xn_0^{4/3}j_{4/3}-\frac{a\,n_0}{r_s+d}\,j_C .
$$

Exchange and correlation enter $Q$ with the opposite sign to the kinetic term.

## Step 3: the price of a steep edge

Add the gradient correction to the kinetic energy, $\frac1{72}\int n'^2/n\,dx$.

**Predict.** Which power of $b$ appears?

Two derivatives give $b^2$ and $dx$ gives $1/b$, so the term is linear in $b$. With $u$ as above, the inside region contributes $n_0b\int_0^{1/2}\frac{u}{1-u}du=n_0b(\ln2-\tfrac12)$ and the outside region contributes $\tfrac12n_0b$. Their sum gives

$$
\sigma_{grad}=\frac{n_0\ln2}{72}\,b .
$$

## Step 4: solve the one-parameter model

The whole problem is now

$$
\sigma(b)=\frac{P}{b^3}-\frac{Q}{b}+Gb,\qquad P=\frac{\pi n_0^2}{2},\quad G=\frac{n_0\ln 2}{72}.
$$

**Predict.** How many stationary points can this have for $b>0$?

Setting $d\sigma/db=0$ and multiplying by $b^4$ gives a quadratic equation in $b^2$:

$$
Gb^4+Qb^2-3P=0 .
$$

The product of its roots is $-3P/G<0$, so one root is positive:

$$
b^2=\frac{6P}{Q+\sqrt{Q^2+12PG}} .
$$

Because $\sigma\to+\infty$ both for $b\to0$ and for $b\to\infty$, this point is the minimum.

**Predict.** Does adding exchange and correlation make the profile steeper or softer?

They reduce $Q$, and the formula makes $b$ grow when $Q$ falls. The edge becomes steeper. With the kinetic term alone in $Q$, $b=$ 0.904 per bohr; with all three terms, $b=$ 1.24 per bohr. The corresponding decay length $1/b$ is 0.427 Å.

The stationarity condition also simplifies the energy. Eliminating $Q$ leaves

$$
\sigma_{min}=2\left(\sigma_{grad}-\sigma_{es}\right).
$$

| term at the minimum | value in J/m² |
|---|---|
| electrostatic, $P/b^3$ | 0.933 |
| local, $-Q/b$ | −2.30 |
| gradient, $Gb$ | 0.499 |
| total, $\sigma$ | −0.868 |

The electrostatic term exceeds the gradient term, so $\sigma$ is negative. In this model, creating surface lowers the energy.

## Step 5: the work function

The work function $W$ is the potential energy far outside minus the electron chemical potential. Deep inside, the chemical potential is $\varphi(-\infty)+\mu$ with $\mu=dw/dn$ at $n_0$. Hence

$$
W=\Delta-\mu,
$$

$$
\mu=\tfrac53C_Tn_0^{2/3}-\tfrac43C_Xn_0^{1/3}-\frac{a}{r_s+d}\left[1+\frac{r_s}{3(r_s+d)}\right].
$$

**Predict.** Which part of $W$ knows about the surface?

The barrier $\Delta$ does, through $b$; $\mu$ is fixed by $n_0$. The values are $\Delta=$ 6.00 eV and $\mu=$ 2.37 eV, so the jellium model gives $W=$ 3.64 eV.

## Step 6: compare with the general statement

Now let $f(t)$ be any neutral shape for which the integrals below are finite. Define

$$
F(t)=\int_{-\infty}^{t}\left[\theta(-s)-f(s)\right]ds .
$$

Repeating Steps 1 to 3 gives $\varphi'=4\pi n_0F(bx)/b$ and

$$
\Delta=\frac{4\pi n_0}{b^2}\int F\,dt,\qquad P=2\pi n_0^2\int F^2dt,\qquad G=\frac{n_0}{72}\int\frac{f'^2}{f}\,dt .
$$

The powers of $b$ are unchanged. So the formula for $b^2$, the relation $\sigma_{grad}=\sigma_{loc}+3\sigma_{es}$ and the result $\sigma_{min}=2(\sigma_{grad}-\sigma_{es})$ hold for each such shape at its best $b$. The shape enters through the constants.

**Predict.** Try the smooth shape $f=1/(1+e^t)$. Will its best $\sigma$ lie above or below that of the exponential profile?

Here $F=\ln(1+e^{-|t|})$. From $f'=-f(1-f)$ you can change the integration variable from $t$ to $f$, which gives

$$
j_p=\int_0^1\frac{1-f^{p-1}}{1-f}\,df=\psi(p)+\gamma,
$$

with $\psi$ the digamma function and $\gamma$ Euler's constant. With $v=f^{1/3}$, the correlation number becomes

$$
j_C=\int_0^1\frac{3r_sv^2}{(r_s+dv)(1+v+v^2)}\,dv .
$$

| quantity | exponential | $1/(1+e^t)$ |
|---|---|---|
| $\int F\,dt$ | $1$ | $\pi^2/6$ |
| $\int F^2dt$ | $1/4$ | $\zeta(3)/2$ |
| $\int f'^2/f\,dt$ | $\ln 2$ | $1/2$ |
| $j_{5/3}$ | 0.572 | 0.759 |
| $j_{4/3}$ | 0.339 | 0.445 |
| $j_C$ | 0.101 | 0.130 |
| best $b$ (per bohr) | 1.24 | 1.66 |
| $\sigma$ (J/m²) | −0.868 | −0.893 |
| $W$ (eV) | 3.64 | 3.12 |

The second shape has the lower $\sigma$. For this functional it is therefore the better of the two trial profiles, and the exponential value is an upper bound on what a search over all neutral profiles can reach.

**Predict.** Which result is more sensitive to the change of shape, $\sigma$ or $W$?

The surface energy moves by 2.9 percent of its magnitude and the work function by 14 percent.

The one-parameter model thus shares its powers of $b$ and its balance of energies with every neutral shape admitted above. Its values of $b$, $\sigma$ and $W$ belong to the exponential shape, the chosen functional and the uniform background.